# Why Coulomb scattering cancels in the summed interband polarisation: test program

```python
"""
Result under test: a band-independent Coulomb interaction commutes with
P = sum_k a_vk^dagger a_ck. In the summed polarisation, nondiagonal scattering
therefore cancels diagonal dephasing: sum_k GammaND[k,k'] = GammaD[k'].
c, v: conduction and valence band; f: occupation; p_k = <a_vk^dagger a_ck>.
Small Fock-space models use hbar = 1 and one arbitrary energy unit.
The quantum-well model uses eV, nm and ps. Its bands are electron (0), hole (1).
"""
import numpy as np
from functools import reduce
from scipy import constants as sc
from scipy.linalg import expm, eigh_tridiagonal
from scipy.special import expit


def fermions(count):
    lower = np.array([[0., 1.], [0., 0.]])
    sign, one = np.diag([1., -1.]), np.eye(2)
    return [reduce(np.kron, [sign] * i + [lower] + [one] * (count - i - 1))
            for i in range(count)]


def comm(x, y):
    return x @ y - y @ x


def tangent(ops, occupation, c, v):
    """Derivative of a Gaussian state with respect to <a_v^dagger a_c>."""
    diagonal = np.ones(len(ops[0]))
    for i, op in enumerate(ops):
        if i not in (c, v):
            number = np.diag(op.T @ op)
            diagonal *= occupation[i] * number + (1 - occupation[i]) * (1 - number)
    return (ops[c].T @ ops[v]) * diagonal[None, :]


# ---------- Identical carriers: commutator, mean field, moments, dynamics ----------
nk = 4
a = fermions(2 * nk)
pair = [a[nk + k].T @ a[k] for k in range(nk)]
P = sum(pair)
Vq = np.array([0., 0.8, 0.45, 0.8])


def coulomb(valence_charge):
    result = np.zeros_like(P)
    for q in range(1, nk):
        rho = sum(a[(k + q) % nk].T @ a[k]
                  + valence_charge * a[nk + (k + q) % nk].T @ a[nk + k]
                  for k in range(nk))
        result += 0.5 * Vq[q] * rho @ rho.T
    return result


HC = coulomb(1.0)
norm = np.linalg.norm
comm_equal = norm(comm(HC, P)) / norm(HC @ P)
HC_unequal = coulomb(0.9)
comm_unequal = norm(comm(HC_unequal, P)) / norm(HC_unequal @ P)
P_varying = sum((1 - 0.1 * k) * pair[k] for k in range(nk))
comm_dipole = norm(comm(HC, P_varying)) / norm(HC @ P_varying)
assert comm_equal < 1e-12
assert comm_unequal > 1e-3 and comm_dipole > 1e-3

occ = np.array([0.71, 0.43, 0.22, 0.37, 0.35, 0.62, 0.81, 0.54])
tangents = [tangent(a, occ, k, nk + k) for k in range(nk)]
hf_direct = np.array([[np.sum(t.T * comm(pk, HC)) for t in tangents]
                      for pk in pair])
hf_formula = np.zeros((nk, nk))
for k in range(nk):
    for j in range(nk):
        if j != k:
            strength = Vq[(k - j) % nk]
            hf_formula[k, k] -= strength * (occ[j] - occ[nk + j])
            hf_formula[k, j] += strength * (occ[k] - occ[nk + k])
assert np.allclose(hf_direct, hf_formula, atol=1e-11)
assert np.max(abs(hf_direct.sum(axis=0))) < 1e-11
assert np.max(abs(hf_direct)) > 0.01

number = [op.T @ op for op in a]
ec = np.array([5.31, 5.77, 6.83, 6.09])
ev = np.array([0.13, -0.19, -0.71, -0.37])
H = HC + sum(ec[k] * number[k] + ev[k] * number[nk + k] for k in range(nk))
K = H - 6.173 * sum(number[:nk]) - 0.217 * sum(number[nk:])
levels, U = np.linalg.eigh(K)
weight = np.exp(-0.8 * (levels - levels[0]))
weight /= weight.sum()
energy = np.diag(U.T @ H @ U)
strength = (weight[:, None] - weight[None, :]) * (U.T @ P @ U) ** 2
difference = energy[None, :] - energy[:, None]
true_occ = np.array([weight @ np.diag(U.T @ n @ U) for n in number])
inversion = true_occ[nk:] - true_occ[:nk]
moments = [np.sum(strength * difference ** j) for j in range(4)]
bare = [np.sum((ec - ev) ** j * inversion) for j in range(4)]
assert np.allclose(moments[:3], bare[:3], rtol=1e-8, atol=1e-8)
assert abs(moments[3] - bare[3]) > 1e-3

rng = np.random.default_rng(4)
psi = rng.normal(size=len(P)) + 1j * rng.normal(size=len(P))
psi /= norm(psi)


def evolved(hamiltonian, time):
    e, vectors = np.linalg.eigh(hamiltonian)
    return vectors @ (np.exp(-1j * e * time) * (vectors.T @ psi))


H_parallel = HC + sum((5.3 + ev[k]) * number[k] + ev[k] * number[nk + k]
                      for k in range(nk))
later = evolved(H_parallel, 1.7)
later_curved = evolved(H, 1.7)
total_start = abs(np.vdot(psi, P @ psi))
parallel_change = abs(abs(np.vdot(later, P @ later)) / total_start - 1)
curved_change = abs(abs(np.vdot(later_curved, P @ later_curved)) / total_start - 1)
single_change = max(abs(abs(np.vdot(later, x @ later))
                        - abs(np.vdot(psi, x @ psi))) for x in pair)
assert parallel_change < 1e-9
assert curved_change > 1e-3 and single_change > 1e-4

# ---------- Distinguishable bath: every direct second-order kernel element ----------
m = 3
b = fermions(3 * m)
pb = [b[m + k].T @ b[k] for k in range(m)]
ob = np.array([0.65, 0.31, 0.18, 0.42, 0.73, 0.86, 0.57, 0.24, 0.39])
eb = np.array([4.1, 4.6, 5.5, 0.2, -0.3, -0.8, 0.15, 0.67, 1.21])
coupling = np.zeros_like(b[0])
for q in (1, 2):
    system = sum(b[s + (k + q) % m].T @ b[s + k] for s in (0, m) for k in range(m))
    bath = sum(b[2 * m + (k - q) % m].T @ b[2 * m + k] for k in range(m))
    coupling += 0.7 * system @ bath
tb = [tangent(b, ob, k, m + k) for k in range(m)]
free_energy = sum(eb[i] * np.diag(b[i].T @ b[i]) for i in range(3 * m))
kernel_error = 0.
for tau in (0.0, 0.63, 1.9):
    past = coupling * np.exp(-1j * tau * (free_energy[:, None] - free_energy))
    direct = np.array([[-np.sum(t.T * comm(comm(x, coupling), past))
                        for t in tb] for x in pb])
    formula = np.zeros((m, m), complex)
    for k in range(m):
        for j in range(m):
            if j == k:
                continue
            greater, lesser = 0j, 0j
            for i in range(m):
                f = (i + k - j) % m
                phase = np.exp(-1j * tau * (eb[2 * m + f] - eb[2 * m + i]))
                ni, nf = ob[2 * m + i], ob[2 * m + f]
                greater += 0.49 * ni * (1 - nf) * phase
                lesser += 0.49 * nf * (1 - ni) * phase
            Dc = np.exp(-1j * tau * (eb[j] - eb[k]))
            Dv = np.exp(-1j * tau * (eb[m + j] - eb[m + k]))
            cj, vj, ck, vk = ob[j], ob[m + j], ob[k], ob[m + k]
            formula[k, k] -= (Dc * (greater * (1 - cj) + lesser * cj)
                             + np.conj(Dv * (greater * (1 - vj) + lesser * vj)))
            formula[k, j] += (Dv * (greater * vk + lesser * (1 - vk))
                             + np.conj(Dc * (greater * ck + lesser * (1 - ck))))
    kernel_error = max(kernel_error, np.max(abs(direct - formula)))
    assert np.allclose(direct, formula, atol=1e-10)
    assert np.max(abs(direct.sum(axis=0))) < 1e-10

# ---------- Quantum-well parameters: rounded model values ----------
hbar = sc.hbar / sc.e * 1e12
hbar_c = sc.hbar * sc.c / sc.e * 1e9
kinetic = sc.hbar ** 2 / (2 * sc.m_e * sc.e) * 1e18
charge = sc.e / sc.epsilon_0 * 1e9
masses = np.array([0.07, 0.20])
h = kinetic / masses
temperature, density, width = 300., 0.03, 8.
gap, epsilon, index, dipole = 1.30, 13., 3.5, 0.5
kT = sc.k * temperature / sc.e
mu = kT * np.log(np.expm1(density * 2 * np.pi * h / kT))


def occupied(e, band):
    return expit((mu[band] - e) / kT)


def nodes(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def form_factor(q, first, second, z):
    separation = abs(z[:, None] - z[None, :])
    return np.array([first @ np.exp(-x * separation) @ second
                     for x in np.atleast_1d(q)])


z_inf = np.linspace(-width / 2, width / 2, 161)
n_inf = np.cos(np.pi * z_inf / width) ** 2
n_inf /= n_inf.sum()
q_table = np.linspace(0, 5.2, 105)
F_table = form_factor(q_table, n_inf, n_inf, z_inf)
coulomb_2d = charge / (2 * epsilon)
kappa = coulomb_2d * sum(occupied(0., i) / (2 * np.pi * h[i]) for i in range(2))


def screened(q):
    F = np.interp(q, q_table, F_table)
    return coulomb_2d * F / (q + kappa * F)


unit_x, unit_w = nodes(0, 1, 24)


def structure(q, transfer, band):
    """Density fluctuation spectrum, per area and energy, of one carrier type."""
    kpar = (transfer / h[band] - q * q) / (2 * q)
    epar = h[band] * kpar ** 2
    cutoff = np.sqrt(0.5 / h[band])
    total = 0.
    for x, w in zip(unit_x, unit_w):
        e = epar + 0.5 * x * x
        total = total + w * occupied(e, band) * (1 - occupied(e + transfer, band))
    return total * cutoff / (2 * np.pi ** 2 * h[band] * q)


transfers = np.linspace(-0.8, 1.0, 3601)
for band in range(2):
    integral = np.sum(transfers * structure(0.3, transfers, band))
    integral *= transfers[1] - transfers[0]
    assert abs(integral / (density * h[band] * 0.3 ** 2) - 1) < 0.003

angle_u, angle_w = nodes(0, 1, 40)


def angle_rate(band, start, end):
    """Golden-rule kernel per end*d(end), without the final-state factor."""
    total = 0.
    transfer = h[band] * (start ** 2 - end ** 2)
    for u, w in zip(angle_u, angle_w):
        theta = np.pi * u ** 3
        q = np.sqrt((start - end) ** 2 + 4 * start * end * np.sin(theta / 2) ** 2)
        bath = structure(q, transfer, 0) + structure(q, transfer, 1)
        total = total + w * 3 * np.pi * u * u * screened(q) ** 2 * bath
    return total / (np.pi * hbar)


def diagonal_rate(k):
    """Contributions [dephased carrier, scatterer, k], in polar coordinates of q."""
    k = np.atleast_1d(k)
    q, wq = nodes(0, 3, 48)
    phi, wp = nodes(0, np.pi, 32)
    result = np.zeros((2, 2, len(k)))
    for angle, w_angle in zip(phi, wp):
        shift = 2 * k[:, None] * q * np.cos(angle) - q * q
        k2_squared = k[:, None] ** 2 - shift
        for band in range(2):
            transfer = h[band] * shift
            f = occupied(h[band] * k2_squared, band)
            for bath in range(2):
                rate = (structure(q, transfer, bath) * (1 - f)
                        + structure(q, -transfer, bath) * f)
                result[band, bath] += w_angle * (rate @ (wq * q * screened(q) ** 2))
    return result / (2 * np.pi * hbar)


def nondiagonal_column(k0):
    total = 0.
    u, w = nodes(0, 1, 40)
    for end in (0., 2.5):
        k = k0 + (end - k0) * u * u
        dk = abs(end - k0) * 2 * u * w
        for band in range(2):
            f = occupied(h[band] * k * k, band)
            entering = (angle_rate(band, k0, k) * (1 - f)
                        + angle_rate(band, k, k0) * f)
            total += 0.5 * np.sum(k * dk * entering)
    return total


test_k = np.array([0.10, 0.40])
parts = diagonal_rate(test_k)
D_test = parts.sum(axis=(0, 1))
ND_test = np.array([nondiagonal_column(k) for k in test_k])
assert np.allclose(D_test, ND_test, rtol=0.01)
like_share = (parts[0, 0] + parts[1, 1]) / D_test


def build(inner, outer):
    k1, w1 = nodes(0, 0.6, inner)
    k2, w2 = nodes(0.6, 1.6, outer)
    k = np.r_[k1, k2]
    measure = k * np.r_[w1, w2]
    entering = np.zeros((len(k), len(k)))
    for band in range(2):
        R = angle_rate(band, k[:, None], k[None, :])
        f = occupied(h[band] * k * k, band)[:, None]
        entering += 0.5 * (R.T * (1 - f) + R * f)
    np.fill_diagonal(entering, 0)
    full = entering * measure[None, :]
    # The singular self-cell is fixed by the column rule, which these rate formulas obey.
    full -= np.diag(measure @ entering)
    return k, measure, full


def susceptibility(k, measure, scattering, detuning):
    source = 1 - occupied(h[0] * k * k, 0) - occupied(h[1] * k * k, 1)
    matrix = np.diag(h.sum() * k * k - detuning) + 1j * hbar * scattering
    p = np.linalg.solve(matrix, source)
    return charge * dipole ** 2 / (np.pi * width) * np.sum(measure * p)


def gain(k, measure, scattering, detunings):
    chi = np.array([susceptibility(k, measure, scattering, x) for x in detunings])
    return -(gap + detunings) / (hbar_c * index) * chi.imag * 1e7


k, measure, full = build(84, 24)
gamma = diagonal_rate(k).sum(axis=(0, 1))
diagonal = -np.diag(gamma)
fe, fh = occupied(h[0] * k * k, 0), occupied(h[1] * k * k, 1)
assert abs(np.sum(measure * fe) / np.pi / density - 1) < 0.001
assert abs(np.sum(measure * fh) / np.pi / density - 1) < 0.001
detunings = np.linspace(-0.10, 0.30, 201)
gain_D = gain(k, measure, diagonal, detunings)
gain_full = gain(k, measure, full, detunings)
kc, mc, fc = build(60, 18)
coarse_peak = gain(kc, mc, fc, detunings).max()
assert abs(coarse_peak / gain_full.max() - 1) < 0.05

tail = {}
for name, operator in (("D", diagonal), ("full", full)):
    near = susceptibility(k, measure, operator, -1000.).imag
    far = susceptibility(k, measure, operator, -2000.).imag
    tail[name] = near / far
assert abs(tail["D"] / 4 - 1) < 0.05
assert abs(tail["full"] / 8 - 1) < 0.05


def crossing(values):
    i = np.nonzero(values > 0)[0][-1]
    return detunings[i] - values[i] * (detunings[i + 1] - detunings[i]) / (
        values[i + 1] - values[i])


transition = h.sum() * k * k
pulse_width = 0.060
initial = (1 - fe - fh) * np.exp(-(transition / pulse_width) ** 2)
start_sum = np.sum(measure * initial)
mean_D = np.sum(measure * gamma * initial) / start_sum
times = (0.002, 0.020, 0.050)
decay = []
for time in times:
    row = []
    for operator in (np.zeros_like(full), diagonal, full):
        p = expm((-1j * np.diag(transition) / hbar + operator) * time) @ initial
        row.append(abs(np.sum(measure * p) / start_sum))
    decay.append(row)
assert abs(decay[0][2] - decay[0][0]) < 0.1 * (decay[0][0] - decay[0][1])

# ---------- Sizes of effects left out of the quantum-well model ----------
# Infinite barriers understate the second hole subband: with a 100 meV barrier
# its density is about 30 % of the first subband's.
kF = np.sqrt(2 * np.pi * density)
exchange = np.sum(measure * screened(k) * (fe + fh)) / (2 * np.pi)
second = 3 * h * (np.pi / width) ** 2
second_share = kT * np.log1p(np.exp((mu - second) / kT)) / (2 * np.pi * h * density)
barriers = np.array([0.15, 0.10])
z = np.linspace(-20, 20, 401)
dz = z[1] - z[0]
envelopes = []
for band in range(2):
    potential = np.where(abs(z) > width / 2, barriers[band], 0.)
    _, vector = eigh_tridiagonal(2 * h[band] / dz ** 2 + potential,
                                 np.full(len(z) - 1, -h[band] / dz ** 2),
                                 select="i", select_range=(0, 0))
    envelopes.append(vector[:, 0] ** 2)
Fee = form_factor(kF, envelopes[0], envelopes[0], z)[0]
Feh = form_factor(kF, envelopes[0], envelopes[1], z)[0]
Fhh = form_factor(kF, envelopes[1], envelopes[1], z)[0]
phonon, eps_high = 0.036, 11.
radius = np.sqrt(h[0] / phonon)
alpha = charge / (4 * np.pi) * (1 / eps_high - 1 / epsilon) / (2 * radius * phonon)
phonon_rate = alpha * phonon / hbar * (1 + 2 / np.expm1(phonon / kT))

print(f"relative commutator, equal bands: {comm_equal:.1e}")
print(f"relative commutator, valence charge factor 0.9: {comm_unequal:.4f}")
print(f"relative commutator, k-dependent dipole: {comm_dipole:.4f}")
print(f"largest memory-kernel error (model units): {kernel_error:.1e}")
for j in range(4):
    print(f"moment {j}, exact / bare (model units): {moments[j]:.6f} / {bare[j]:.6f}")
print(f"relative change of |P|, parallel bands: {parallel_change:.1e}")
print(f"relative change of |P|, unequal bands: {curved_change:.4f}")
print(f"masses e, h (free-electron mass): {masses[0]:.2f}, {masses[1]:.2f}")
print(f"well width: {width:.1f} nm; temperature: {temperature:.0f} K")
print(f"sheet density: {density * 1e14:.2e} cm^-2")
print(f"gap: {gap:.2f} eV; dipole: {dipole:.2f} e nm")
print(f"relative permittivity: {epsilon:.1f}; refractive index: {index:.1f}")
print(f"chemical potentials e, h: {mu[0]*1e3:.1f}, {mu[1]*1e3:.1f} meV")
print(f"thermal energy: {kT*1e3:.2f} meV; screening: {kappa:.3f} nm^-1")
for i in range(2):
    print(f"k={test_k[i]:.2f} nm^-1: diagonal rate {D_test[i]:.3f} ps^-1")
    print(f"  nondiagonal column integral: {ND_test[i]:.3f} ps^-1")
    print(f"  like-carrier share of diagonal rate: {like_share[i]*100:.1f} %")
print(f"pulse 1/e half-width in transition energy: {pulse_width*1e3:.0f} meV")
print(f"pulse-weighted diagonal rate: {mean_D:.2f} ps^-1")
for time, row in zip(times, decay):
    print(f"|P/P0| at {time*1e3:.0f} fs, free/diagonal/full: "
          f"{row[0]:.4f} / {row[1]:.4f} / {row[2]:.4f}")
for name, values in (("diagonal", gain_D), ("full", gain_full)):
    peak = np.argmax(values)
    print(f"{name} peak gain: {values[peak]:.0f} cm^-1")
    print(f"  peak photon energy: {gap+detunings[peak]:.3f} eV")
    print(f"  gain 50 meV below gap: {np.interp(-0.05, detunings, values):.1f} cm^-1")
    print(f"  transparency above gap: {crossing(values)*1e3:.1f} meV")
print(f"sum of chemical potentials: {mu.sum()*1e3:.1f} meV")
print(f"coarse-grid full peak gain: {coarse_peak:.0f} cm^-1")
print(f"far-tail ratio on doubling detuning, D/full: {tail['D']:.3f}/{tail['full']:.3f}")
print(f"omitted screened-exchange gap shift at k=0: {-exchange*1e3:.1f} meV")
print(f"second-subband density/first (infinite barriers, fixed chemical potentials), e/h: {second_share[0]*100:.2f}/{second_share[1]*100:.2f} %")
print(f"finite barriers e, h: {barriers[0]*1e3:.0f}, {barriers[1]*1e3:.0f} meV")
print(f"envelope factors ee, eh, hh at k_F: {Fee:.4f}, {Feh:.4f}, {Fhh:.4f}")
print(f"k_F: {kF:.3f} nm^-1; kinetic transition energy/gap: {h.sum()*kF**2/gap*100:.1f} %")
print(f"two-band interband overlap squared at k_F: {h.sum()*kF**2/(2*gap)*100:.1f} %")
print(f"phonon energy: {phonon*1e3:.0f} meV; high-frequency permittivity: {eps_high:.1f}")
print(f"polar-phonon dephasing scale (bulk formula, electron mass only): {phonon_rate:.2f} ps^-1")
print(f"Markov size, hbar*mean diagonal rate/kT: {hbar*mean_D/kT:.3f}")
print("all tests passed")
```

Output:

```
relative commutator, equal bands: 2.1e-16
relative commutator, valence charge factor 0.9: 0.0516
relative commutator, k-dependent dipole: 0.1353
largest memory-kernel error (model units): 5.5e-16
moment 0, exact / bare (model units): 0.326051 / 0.326051
moment 1, exact / bare (model units): 2.507520 / 2.507520
moment 2, exact / bare (model units): 18.969958 / 18.969958
moment 3, exact / bare (model units): 143.404178 / 142.146262
relative change of |P|, parallel bands: 1.2e-13
relative change of |P|, unequal bands: 12.9003
masses e, h (free-electron mass): 0.07, 0.20
well width: 8.0 nm; temperature: 300 K
sheet density: 3.00e+12 cm^-2
gap: 1.30 eV; dipole: 0.50 e nm
relative permittivity: 13.0; refractive index: 3.5
chemical potentials e, h: 102.1, 28.5 meV
thermal energy: 25.85 meV; screening: 0.636 nm^-1
k=0.10 nm^-1: diagonal rate 20.366 ps^-1
  nondiagonal column integral: 20.366 ps^-1
  like-carrier share of diagonal rate: 51.8 %
k=0.40 nm^-1: diagonal rate 11.878 ps^-1
  nondiagonal column integral: 11.878 ps^-1
  like-carrier share of diagonal rate: 67.9 %
pulse 1/e half-width in transition energy: 60 meV
pulse-weighted diagonal rate: 17.84 ps^-1
|P/P0| at 2 fs, free/diagonal/full: 0.9978 / 0.9628 / 0.9976
|P/P0| at 20 fs, free/diagonal/full: 0.8035 / 0.5589 / 0.7472
|P/P0| at 50 fs, free/diagonal/full: 0.3398 / 0.1223 / 0.2473
diagonal peak gain: 3789 cm^-1
  peak photon energy: 1.336 eV
  gain 50 meV below gap: 164.7 cm^-1
  transparency above gap: 129.9 meV
full peak gain: 4955 cm^-1
  peak photon energy: 1.326 eV
  gain 50 meV below gap: 57.4 cm^-1
  transparency above gap: 130.7 meV
sum of chemical potentials: 130.6 meV
coarse-grid full peak gain: 4955 cm^-1
far-tail ratio on doubling detuning, D/full: 3.996/7.988
omitted screened-exchange gap shift at k=0: -17.9 meV
second-subband density/first (infinite barriers, fixed chemical potentials), e/h: 0.08/6.83 %
finite barriers e, h: 150, 100 meV
envelope factors ee, eh, hh at k_F: 0.4148, 0.4324, 0.4525
k_F: 0.434 nm^-1; kinetic transition energy/gap: 10.7 %
two-band interband overlap squared at k_F: 5.3 %
phonon energy: 36 meV; high-frequency permittivity: 11.0
polar-phonon dephasing scale (bulk formula, electron mass only): 6.54 ps^-1
Markov size, hbar*mean diagonal rate/kT: 0.454
all tests passed
```
